# Afterglow electron temperature under superelastic heating, elastic cooling and ambipolar wall loss: verification in Python

```python
# RESULT UNDER TEST: quasi-steady electron temperature T (eV) of an afterglow,
#   R*D(phi) = Q_gas(T) + Q_ion(T) + nu_th*(phi + T*(ln2 - 1/2)),
#   nu_a = nu_th + R*(1 - P(phi)),  nu_th = vbar*exp(-phi/T)/(4*LAM).
# R = superelastic rate per electron, phi = centre-to-wall electron barrier,
# P = trapped fraction of fast electrons, D = energy each gives to the bulk,
# nu_a = ambipolar loss rate, LAM = gap/pi, Q = elastic cooling per electron.
# Units inside: eV, m, s; masses in eV s^2/m^2. Atomic data are rough values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc, gamma

rng = np.random.default_rng(7)
pi = np.pi
m = sc.m_e / sc.e
M = (sc.physical_constants['alpha particle mass'][0] + 2 * sc.m_e) / sc.e
c = sc.e / (4 * pi * sc.epsilon_0)            # e^2/(4 pi eps0) in eV m
pressure_torr, gas_K, gap = 0.3, 300.0, 0.15
TG = sc.k * gas_K / sc.e
N = pressure_torr * sc.torr / (sc.k * gas_K)
LAM = gap / pi
N_E, N_M = 1e18, 8e17                         # electrons, metastables (m^-3)
EPS, K_S = 19.8, 3e-15                        # metastable energy, rate (m^3/s)
SIG, SIG_F = 6e-20, 3e-20                     # thermal and fast cross sections
LOG_T, LOG_F = 7.5, 11.0                      # Coulomb logarithms
MOB_STD = 10e-4                               # ion mobility, standard density
MOB = MOB_STD * sc.physical_constants[
    'Loschmidt constant (273.15 K, 101.325 kPa)'][0] / N
K_POOL, E_ION = 1.5e-15, 24.6                 # pair ionization, ionization energy
K_UP, E_UP = 5e-13, 1.14                      # excitation to next triplet level
K_REC = 9e-39                                 # three-body prefactor, T in eV
lam = 1 / (N * SIG_F)
beta = M / (12 * m) * (lam / LAM)**2
nodes, weights = np.polynomial.legendre.leggauss(24)


def vbar(T):
    return np.sqrt(8 * T / (pi * m))


def q_gas(T):
    return 4 * m / M * N * SIG * vbar(T) * (T - TG)


def q_ion(T, n):
    return (4 * np.sqrt(2 * pi) * m / M * n * c**2 * LOG_T
            * (T - TG) / (np.sqrt(m) * T**1.5))


def crossover(n):
    return np.sqrt(pi * M * n * LOG_F * c**2 / (m * N * SIG_F))


def speed(E):
    return np.sqrt(2 * E / m)


def stop_e(E, n):
    return 4 * pi * n * c**2 * LOG_F / (m * speed(E))


def stop_g(E):
    return 2 * m / M * N * SIG_F * speed(E) * E


def closed_path(phi, n):
    """Trapped fraction and deposited energy, closed-form survival."""
    e1 = crossover(n)

    def survive(E):
        return ((e1**2 + E**2) / (e1**2 + EPS**2))**beta
    E = phi + (EPS - phi) * (nodes + 1) / 2
    upper = (EPS - phi) / 2 * np.sum(weights * survive(E) * e1**2 / (e1**2 + E**2))
    return survive(phi), upper + survive(phi) * e1 * np.arctan(phi / e1)


def cone_path(phi, n):
    """Same, but only electrons with enough normal energy pass the wall.

    The escape rate is approximate and overstates escape, so the barrier
    found with it is too high.
    """
    E = np.linspace(EPS, phi, 401)
    v = speed(E)
    opening = 1 - phi / E
    nu = opening / (3 * LAM**2 * opening / (lam * v)
                    + 8 * LAM / (pi * v) * (1 + (phi / E)**1.5))
    se, total = stop_e(E, n), stop_e(E, n) + stop_g(E)
    P = np.exp(-cumulative_trapezoid(nu / total, -E, initial=0))
    e1 = crossover(n)
    return P[-1], trapezoid(P * se / total, -E) + P[-1] * e1 * np.arctan(phi / e1)


def ambipolar(T):
    return MOB * (T + TG) / LAM**2


def thermal_escape(phi, T):
    return vbar(T) * np.exp(-phi / T) / (4 * LAM)


def barrier(T, n, nm, path=closed_path):
    def excess(phi):
        return (thermal_escape(phi, T) + nm * K_S * (1 - path(phi, n)[0])
                - ambipolar(T))
    return brentq(excess, 1e-3, EPS, xtol=1e-10)


def reexcite(T, n):
    """Re-excitation chance of a fresh fast electron, from mean drag alone.

    Random energy exchange with bulk electrons is left out; it matters as
    much near threshold and raises the chance.
    """
    return (2 * N * K_S * gamma(3) / gamma(1.5) * T**1.5
            / (np.sqrt(EPS) * (stop_e(EPS, n) + stop_g(EPS))))


def net_heating(T, n, nm, path=closed_path, extra=()):
    phi = barrier(T, n, nm, path)
    gain = nm * K_S * path(phi, n)[1]
    if 'reexcite' in extra:
        gain *= 1 - reexcite(T, n)
    if 'pool' in extra:
        e1 = crossover(n)
        gain += nm**2 * K_POOL / n * e1 * np.arctan((2 * EPS - E_ION) / e1)
    if 'ladder' in extra:
        gain -= nm * K_UP * np.exp(-E_UP / T) * E_UP
    wall = thermal_escape(phi, T) * (phi + T * (np.log(2) - 0.5))
    return gain - q_gas(T) - q_ion(T, n) - wall


def steady_T(n, nm, path=closed_path, extra=()):
    return brentq(lambda T: net_heating(T, n, nm, path, extra), TG * 1.0001, 1.5)


# --- Test: elastic exchange from simulated hard-sphere collisions ---
def exchange(m1, m2, T1, T2):
    s = T1 / m1 + T2 / m2
    mu = m1 * m2 / (m1 + m2)
    return mu * (T1 - T2) / (m1 + m2) * 4 * np.sqrt(8 * s / pi)


count = 1500000
v1 = rng.normal(size=(count, 3)) * np.sqrt(2.0)
v2 = rng.normal(size=(count, 3)) * np.sqrt(0.5 / 5)
g = np.linalg.norm(v1 - v2, axis=1)
direction = rng.normal(size=(count, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
after = (v1 + 5 * v2) / 6 + 5 / 6 * g[:, None] * direction
loss_sim = np.mean(g * 0.5 * (np.sum(v1**2, axis=1) - np.sum(after**2, axis=1)))
assert abs(loss_sim / exchange(1, 5, 2.0, 0.5) - 1) < 0.02   # sampling noise
assert abs(q_gas(0.2) / (N * SIG * exchange(m, M, 0.2, TG)) - 1) < 1e-3

# --- Test: Coulomb exchange from shell-theorem angular averages ---
T_test = 0.2
a_e, a_i = np.sqrt(T_test / m), np.sqrt(TG / M)


def inverse_speed(a, b):
    """Mean of 1/v (spread a) restricted to v above the other speed (spread b)."""
    def f(t):
        return (np.sqrt(2 / pi) * t * np.exp(-t * t / 2)
                * gammainc(1.5, (t * a / b)**2 / 2))
    return (quad(f, 0, 0.05, epsabs=0, limit=200)[0]
            + quad(f, 0.05, 12, epsabs=0, limit=200)[0]) / a


coul_direct = (4 * pi * c**2 * LOG_T * N_E / (m * M)
               * (m * inverse_speed(a_e, a_i) - M * inverse_speed(a_i, a_e)))
assert abs(coul_direct / q_ion(T_test, N_E) - 1) < 3e-3

# --- Test: work against the ambipolar field for a cosine profile ---
edge = 1e-3
work = quad(lambda x: np.sin(x)**2 / np.cos(x), 0, np.arccos(edge), limit=200)[0]
assert abs(work - (np.log(1 / edge) - 1 + np.log(2))) < 1e-3


# --- Test: escape of fast electrons by random walks in the slab ---
def walk_time(ratio, count=8000):
    """Mean escape time in units lam/v; ratio = barrier/energy."""
    x = LAM * np.arcsin(rng.uniform(-1, 1, count))
    path_sum = 0.0
    while x.size:
        mu = rng.uniform(-1, 1, x.size)
        step = rng.exponential(lam, x.size)
        new = x + mu * step
        out = np.abs(new) > gap / 2
        leave = out & (mu**2 > ratio)
        to_wall = (gap / 2 - np.sign(mu) * x) / np.abs(mu)
        path_sum += np.sum(np.where(leave, to_wall, step))
        x = np.where(out, np.sign(new) * gap - new, new)[~leave]
    return path_sum / count / lam


plain_time = 3 * (LAM / lam)**2
walks = []
for ratio in (0.0, 0.8):
    predicted = plain_time + (8 * LAM / (pi * lam) * (1 + ratio**1.5)
                              / (1 - ratio))
    walks.append(walk_time(ratio))
    assert abs(walks[-1] / predicted - 1) < 0.08   # noise and first-order wall term
assert abs(walks[0] / plain_time - 1) < 0.12       # finite mean free path

# --- Solution of the balance, and uniqueness of the root ---
T = steady_T(N_E, N_M)
phi = barrier(T, N_E, N_M)
trapped, deposit = closed_path(phi, N_E)
scan = [net_heating(t, N_E, N_M) for t in np.linspace(TG * 1.001, 1.4, 250)]
roots = int(np.sum(np.diff(np.sign(scan)) != 0))
assert roots == 1


# --- Test: slowing down followed in time from the bare rates ---
def follow(phi):
    """Survival, energy to electrons, energy to gas, energy removed by escape."""
    y = np.array([EPS, 1.0, 0.0, 0.0, 0.0])
    for stop, is_open in ((phi, 1.0), (0.03, 0.0)):
        def rates(t, y):
            E = max(y[0], 1e-3)
            se, sg = stop_e(E, N_E), stop_g(E)
            nu = is_open * lam * speed(E) / (3 * LAM**2)
            return 1e-6 * np.array([-se - sg, -nu * y[1], y[1] * se,
                                    y[1] * sg, nu * y[1] * E])

        def reached(t, y):
            return y[0] - stop
        reached.terminal = True
        sol = solve_ivp(rates, (0, 100), y, events=reached, rtol=1e-8,
                        atol=1e-9, max_step=0.01)
        y = sol.y[:, -1]
    return y[1:]


for test_phi in (phi, 5.0):
    followed = follow(test_phi)
    formula = closed_path(test_phi, N_E)
    assert abs(followed[0] / formula[0] - 1) < 1e-3
    assert abs(followed[1] / formula[1] - 1) < 5e-3   # stopped at 0.03 eV
to_gas, to_wall_energy = follow(phi)[2:]


# --- Test: detailed balance and the re-excitation chance ---
def excitation_rate(E):
    """Cross section times speed for ground to metastable, weights 1 and 3."""
    x = E - EPS
    sigma_down = K_S / speed(x)
    return 3 * sigma_down * x / E * speed(E)


# Maxwell average with the common factor exp(-EPS/hot) divided out; the value
# is tiny in m^3/s, so only the relative error may control the integration.
hot = 2.0
k_exc = quad(lambda x: excitation_rate(EPS + x) * 2 / np.sqrt(pi)
             * np.sqrt(EPS + x) * hot**-1.5 * np.exp(-x / hot), 0, 80,
             epsabs=0, epsrel=1e-8, limit=200)[0]
assert abs(k_exc / (3 * K_S) - 1) < 1e-4
chance = quad(lambda x: N * excitation_rate(EPS + x) * gammaincc(1.5, x / T),
              0, 30 * T)[0] / (stop_e(EPS, N_E) + stop_g(EPS))
assert abs(chance / reexcite(T, N_E) - 1) < 0.03

# --- Test: time-dependent afterglow follows the quasi-steady root ---
def afterglow(t, y):
    temp, n, nm = y[0], y[1] * N_E, y[2] * N_M
    return 1e-6 * np.array([net_heating(temp, n, nm) / 1.5,
                            -ambipolar(temp) * y[1], -K_S * n * y[2]])


t_end = 60.0
run = solve_ivp(afterglow, (0, t_end), [1.0, 1.0, 1.0], method='LSODA',
                rtol=1e-6, atol=1e-8)
T_run, n_run, nm_run = run.y[:, -1]
T_follow = steady_T(n_run * N_E, nm_run * N_M)
assert abs(T_run / T_follow - 1) < 0.2             # finite relaxation time
h = 1e-3 * T
slope = -(net_heating(T + h, N_E, N_M) - net_heating(T - h, N_E, N_M)) / (2 * h)
relax = 1.5 / slope

# --- Sizes of neglected effects ---
T_cone = steady_T(N_E, N_M, cone_path)
phi_cone = barrier(T_cone, N_E, N_M, cone_path)
T_single = {k: steady_T(N_E, N_M, extra=(k,)) for k in ('pool', 'reexcite', 'ladder')}
T_all = steady_T(N_E, N_M, cone_path, ('pool', 'reexcite', 'ladder'))
debye = np.sqrt(sc.epsilon_0 * T / (N_E * sc.e))
R = N_M * K_S
phi_thermal = T * np.log(vbar(T) * LAM / (4 * MOB * (T + TG)))

print(f"pressure {pressure_torr} Torr, gas {gas_K:.0f} K, gap {gap*100:.0f} cm")
print(f"gas density {N*1e-6:.3e} cm^-3, gas temperature {TG:.4f} eV")
print(f"electron density {N_E*1e-6:.1e} cm^-3")
print(f"metastable density {N_M*1e-6:.1e} cm^-3")
print(f"metastable energy {EPS} eV, superelastic k {K_S*1e6:.1e} cm^3/s")
print(f"cross sections: thermal {SIG*1e4:.1e}, fast {SIG_F*1e4:.1e} cm^2")
print(f"ion mobility: standard {MOB_STD*1e4:.0f}, here {MOB*1e4:.3e} cm^2/Vs")
print(f"Coulomb logs used: thermal {LOG_T}, fast {LOG_F}")
print(f"Coulomb logs at root: {np.log(3*T*debye/c):.2f}, {np.log(EPS*debye/c):.2f}")
print(f"diffusion length {LAM*100:.3f} cm, fast free path {lam*100:.3f} cm")
print(f"exponent beta {beta:.3f}, crossover energy E1 {crossover(N_E):.2f} eV")
print(f"ELECTRON TEMPERATURE {T:.4f} eV = {T*sc.e/sc.k:.0f} K")
print(f"roots between gas temperature and 1.4 eV: {roots}")
print(f"superelastic rate R {R:.0f} 1/s, ambipolar rate {ambipolar(T):.1f} 1/s")
print(f"fast escape rate with no barrier {R*(1-closed_path(0., N_E)[0]):.0f} 1/s")
print(f"wall barrier {phi:.3f} eV; without metastables {phi_thermal:.3f} eV")
print(f"thermal escape rate {thermal_escape(phi, T):.2e} 1/s")
print(f"trapped fraction {trapped:.4f}, deposit {deposit:.3f} eV per event")
print(f"per event: fast loss to gas {to_gas:.3f} eV, by escape {to_wall_energy:.3f} eV")
print(f"released power {R*EPS:.0f} eV/s per electron")
print(f"heating of bulk {R*deposit:.0f} eV/s per electron")
print(f"cooling by gas {q_gas(T):.0f} eV/s, by ions {q_ion(T, N_E):.0f} eV/s")
print(f"fast power removed by escape {R*to_wall_energy:.0f} eV/s, to gas {R*to_gas:.0f} eV/s")
for dens in (6e17, 8e17, 1.2e18):
    t = steady_T(N_E, dens)
    print(f"n_m {dens*1e-6:.1e} cm^-3: T {t:.4f} eV, barrier "
          f"{barrier(t, N_E, dens):.2f} eV")
print(f"relaxation time {relax*1e6:.1f} us")
print(f"metastable quenching time {1e6/(N_E*K_S):.0f} us")
print(f"afterglow from 1 eV, at {t_end:.0f} us: T {T_run:.4f} eV")
print(f"quasi-steady root at that moment {T_follow:.4f} eV")
print(f"random walk escape time / diffusion time: {walks[0]/plain_time:.3f}")
print(f"same with barrier at 0.8 of energy: {walks[1]/plain_time:.3f}")
print(f"with rough loss-cone rate (overstates escape): T {T_cone:.4f} eV, barrier {phi_cone:.2f} eV")
print(f"with pair ionization heating: T {T_single['pool']:.4f} eV")
print(f"re-excitation chance from mean drag alone {chance:.3f}: T {T_single['reexcite']:.4f} eV")
print(f"with excitation to next triplet, all radiated away: T {T_single['ladder']:.4f} eV")
print(f"all four together: T {T_all:.4f} eV")
print(f"three-body recombination rate {K_REC*N_E**2*T**-4.5:.1f} 1/s")
print(f"ion heating above gas {q_ion(T, N_E)*M*MOB/1.5*1e3:.2f} meV")
print("PASS")
```

Output:

```
pressure 0.3 Torr, gas 300 K, gap 15 cm
gas density 9.656e+15 cm^-3, gas temperature 0.0259 eV
electron density 1.0e+12 cm^-3
metastable density 8.0e+11 cm^-3
metastable energy 19.8 eV, superelastic k 3.0e-09 cm^3/s
cross sections: thermal 6.0e-16, fast 3.0e-16 cm^2
ion mobility: standard 10, here 2.782e+04 cm^2/Vs
Coulomb logs used: thermal 7.5, fast 11.0
Coulomb logs at root: 7.51, 10.82
diffusion length 4.775 cm, fast free path 0.345 cm
exponent beta 3.178, crossover energy E1 42.48 eV
ELECTRON TEMPERATURE 0.2412 eV = 2799 K
roots between gas temperature and 1.4 eV: 1
superelastic rate R 2400 1/s, ambipolar rate 325.9 1/s
fast escape rate with no barrier 1115 1/s
wall barrier 17.130 eV; without metastables 2.068 eV
thermal escape rate 2.48e-25 1/s
trapped fraction 0.8642, deposit 16.157 eV per event
per event: fast loss to gas 1.128 eV, by escape 2.515 eV
released power 47520 eV/s per electron
heating of bulk 38777 eV/s per electron
cooling by gas 22484 eV/s, by ions 16292 eV/s
fast power removed by escape 6036 eV/s, to gas 2707 eV/s
n_m 6.0e+11 cm^-3: T 0.1520 eV, barrier 17.46 eV
n_m 8.0e+11 cm^-3: T 0.2412 eV, barrier 17.13 eV
n_m 1.2e+12 cm^-3: T 0.3703 eV, barrier 17.16 eV
relaxation time 10.3 us
metastable quenching time 333 us
afterglow from 1 eV, at 60 us: T 0.2019 eV
quasi-steady root at that moment 0.1904 eV
random walk escape time / diffusion time: 1.056
same with barrier at 0.8 of energy: 1.640
with rough loss-cone rate (overstates escape): T 0.2426 eV, barrier 14.51 eV
with pair ionization heating: T 0.3265 eV
re-excitation chance from mean drag alone 0.148: T 0.2071 eV
with excitation to next triplet, all radiated away: T 0.2221 eV
all four together: T 0.2568 eV
three-body recombination rate 5.4 1/s
ion heating above gas 1.25 meV
PASS
```
